# Electrons below threshold in a doped film: a three-plane model

Dear colleague,

The acceptors in your fully depleted silicon film push electrons away from the midplane, and one number $a$ tells how strongly. Three planes are enough to show this in closed form. I solve that model first, then the continuous film and the wire, and then ask what a small $a$ implies at a given gate voltage.

## Premises and conventions

The film has thickness $t$ and lies between two identical gates at the same voltage. The coordinate $x$ runs from the midplane, so the surfaces are at $x=\pm t/2$, and I write $u=2x/t$. The acceptors have uniform density $N_a$ and are all ionised. Holes are absent, and the electron density is so small beside $N_a$ that it is left out of Poisson's equation; a later section bounds the effect of this step. The channel is long, so the potential $\psi$ varies across the film but its curvature along the channel is neglected. The electrons obey classical Boltzmann statistics, with a quasi-Fermi level and a density of states that do not vary across the film.

The elementary charge $q$ is positive, $\epsilon$ is the full permittivity of the film, and $n_s$ is the electron density per volume at either surface. $Q$ is the magnitude of the electron charge per gate area, counted through the whole film.

## Three planes

Keep the acceptors as a uniform background, but let the electrons occupy three planes: the two surfaces and the midplane. This is the smallest symmetric set that contains both surfaces and the centre.

Gauss's law comes first. By symmetry the field vanishes at the midplane. Between the midplane and $x$ there is an acceptor charge $-qN_ax$ per area, so

$$\frac{d\psi}{dx}=\frac{qN_a x}{\epsilon}.$$

Integration from the midplane to a surface gives

$$\psi_s-\psi_0=\frac{qN_a t^2}{8\epsilon}.$$

In units of the thermal voltage $kT/q$ this drop is

$$a=\frac{q^2N_a t^2}{8\epsilon kT}.$$

The potential is higher at the surface, where an electron therefore has the lower energy. The Boltzmann factor makes the midplane density $n_0=n_s e^{-a}$.

Each plane must now stand for a share of the thickness. Let each surface plane have share $w$ and the midplane $1-2w$. To first order in $a$, the charge of the continuous film depends on the positions through the average of $u^2$ alone, because $e^{-a(1-u^2)}=1-a(1-u^2)+\dots$. That average is $1/3$ in a uniform film and $2w$ in the model, so $w=1/6$. The shares are $1/6$, $2/3$ and $1/6$, and the charge of the model is

$$Q_3=q\,n_s t\,\frac{1+2e^{-a}}{3}.$$

The fraction of the electrons found on the midplane is

$$p_0=\frac{2e^{-a}}{1+2e^{-a}}.$$

At $a=0$ this equals the midplane's share of the volume, $2/3$. The electrons then fill the film evenly, which is volume inversion in its simplest form. As $a$ grows, the midplane empties and the surfaces keep their electrons.

## Your film

Take $t=$ 10 nm, $N_a=$ 10¹⁷ cm$^{-3}$ and $T=$ 300 K. The static dielectric constant of silicon is 11.7 (compiled value, Ioffe Institute), and I use this bulk value for the film. Then

- the potential drop from surface to midplane is 1.93 mV;
- the thermal voltage is 25.9 mV, so $a=$ 0.0748;
- the midplane density is 0.928 of the surface density;
- the midplane holds a fraction 0.650 of the electrons, against $2/3$ for an even filling;
- the charge is $Q_3=$ 0.95196 $q n_s t$.

For an absolute charge I need a surface density. With an assumed $n_s=$ 10¹⁵ cm$^{-3}$, the three planes together hold 9.52 × 10⁸ electrons per cm$^2$.

## The continuous film

Now let the electrons go everywhere. Integrating the field from the midplane to an arbitrary $x$ gives a parabola, and the drop measured from the surface is

$$\psi_s-\psi(x)=\frac{kT}{q}\,a\,(1-u^2).$$

The density is $n(x)=n_s e^{-a(1-u^2)}$. Since $dx=(t/2)\,du$ and the two halves of the film contribute equally,

$$Q=q\,n_s t\int_0^1 e^{-a(1-u^2)}\,du .$$

Substitute $y=\sqrt a\,u$ and use the Dawson function in the convention

$$D(z)=e^{-z^2}\int_0^z e^{y^2}dy .$$

The result is

$$Q=q\,n_s t\,F(a),\qquad F(a)=\frac{D(\sqrt a)}{\sqrt a},\qquad F(0)=1 .$$

For your film $F=$ 0.95161, which is to be set beside the three-plane value 0.95196. With the same assumed $n_s$, the charge is 1.52 × 10⁻¹⁰ C/cm$^2$. If you divide a sheet density $Q/q$ by $t$, you obtain the mean density $n_sF$, and division by $F$ turns it into the surface density.

## How the model compares with the general result

Expanding the exponential under the integral gives

$$F(a)=1-\frac{2a}{3}+\frac{4a^2}{15}-\dots,$$

while the three planes give

$$\frac{1+2e^{-a}}{3}=1-\frac{2a}{3}+\frac{a^2}{3}-\dots$$

The two agree in value and slope at $a=0$. Their difference begins with $a^2/15$, which is 3.73 × 10⁻⁴ for your film; the full difference is 3.59 × 10⁻⁴.

The sign of this difference is the same for every $a>0$. As a function of $s=u^2$, the factor $e^{-a(1-s)}$ is convex, so between $s=0$ and $s=1$ it lies below its chord:

$$e^{-a(1-s)}\le (1-s)\,e^{-a}+s .$$

Averaging over the film, where $s$ has mean $1/3$, turns the right side into $(1+2e^{-a})/3$. The three-plane charge is therefore an upper bound.

A lower bound comes from an even smaller model. Put the electrons on two planes with equal shares at $u^2=1/3$, that is at $x=\pm t/(2\sqrt3)$. Both planes have the density $n_s e^{-2a/3}$. Jensen's inequality says that the average of a convex function is at least its value at the average argument, so

$$e^{-2a/3}\le F(a)\le\frac{1+2e^{-a}}{3}.$$

The table keeps your doping and temperature and changes the thickness, with full depletion as a premise in every row.

| $t$ (nm) | $a$ | two planes | $F(a)$ | three planes |
|---|---|---|---|---|
| 10 | 0.0748 | 0.95137 | 0.95161 | 0.95196 |
| 20 | 0.299 | 0.8192 | 0.8225 | 0.8276 |
| 40 | 1.20 | 0.450 | 0.482 | 0.535 |
| 80 | 4.79 | 0.0411 | 0.122 | 0.339 |

The last row shows the bounds separating. To see why, measure the distance from the surface by $v=2a(1-u)$. The integral becomes

$$F(a)=\frac{1}{2a}\int_0^{2a}e^{-v+v^2/(4a)}\,dv .$$

Within the range of integration $v^2/(4a)\le v/2$, so the integrand stays below $e^{-v/2}$. By dominated convergence the integral tends to $\int_0^\infty e^{-v}dv=1$ as $a$ grows, and $F$ approaches $1/(2a)$. The film then carries its electrons in two surface layers, each with the charge of a layer of density $n_s$ and thickness $t/(4a)$. In the three-plane model a surface plane keeps its share of $1/6$, so that $Q_3$ approaches $q n_s t/3$. The small model thus gives the onset of the effect, and the Dawson function adds the thinning of the surface layers.

## The wire

Take a cylinder of radius $R$ with a gate all around it, under the same premises. The acceptor charge inside radius $r$ is $-qN_a\pi r^2$ per length. Gauss's law gives $d\psi/dr=qN_a r/(2\epsilon)$, and the drop from surface to axis, in units of $kT/q$, is

$$a_w=\frac{q^2N_aR^2}{4\epsilon kT}.$$

With $s=(r/R)^2$ the area element is $2\pi r\,dr=\pi R^2\,ds$, so equal steps of $s$ are equal areas. The charge per length is

$$Q_w=q\,n_s\pi R^2\int_0^1e^{-a_w(1-s)}ds=q\,n_s\pi R^2\,\frac{1-e^{-a_w}}{a_w}.$$

The smallest model with a centre and a surface now has two sites, the axis and the rim. The mean of $s$ is $1/2$, so each has share $1/2$, and the model gives $(1+e^{-a_w})/2$ in place of the last fraction. The chord argument again makes this an upper bound.

The wire also shows in closed form how a few sites become a continuum. Divide the cross-section into $N$ rings of equal area, and give each ring the density at its middle value of $s$. The sum is a geometric series:

$$G_N=\frac1N\sum_{j=0}^{N-1}e^{-a_w\left(1-\frac{j+1/2}{N}\right)}=\frac{1-e^{-a_w}}{2N\sinh\left(a_w/2N\right)} .$$

Because $2N\sinh(a_w/2N)\to a_w$ as $N\to\infty$, $G_N$ tends to the wire formula. For a wire of diameter 80 nm with your doping, $a_w=$ 2.39. One ring gives 0.302, two rings give 0.358, four rings give 0.374, and the continuous wire gives 0.380.

If the wire's diameter equals the film's thickness, $R=t/2$ and $a_w=a/2$. A wire 10 nm across therefore has $a_w=$ 0.0374 and a charge factor of 0.98154.

## A thickness criterion

Since $e^{-z}\ge1-z$, the lower bound gives $F\ge1-2a/3$. The charge at given $n_s$ then falls short of $q n_s t$ by at most a fraction $\delta$ if $a\le3\delta/2$. With the Debye length of the doping,

$$L=\sqrt{\frac{\epsilon kT}{q^2N_a}},\qquad a=\frac{t^2}{8L^2},$$

this condition reads $t\le L\sqrt{12\,\delta}$. For the wire, the corresponding bound $1-a_w/2$ leads to $2R\le L\sqrt{32\,\delta}$. At your doping $L=$ 12.9 nm. If you choose $\delta=$ 0.1, the film may be 14.2 nm thick and the wire 23.1 nm across.

## What a small $a$ does not settle

So far $n_s$ was given. You set the gate voltage $V_G$, and the acceptors also act on $n_s$ itself. Let $C_{ox}$ be the oxide capacitance per area of one gate. Each gate balances half the acceptor charge, so

$$V_G=V_0+\psi_s+\frac{qN_at}{2C_{ox}} .$$

Here $\psi_s$ is counted from a reference fixed to the quasi-Fermi level, and $V_0$ is taken to be independent of doping. The oxide drop due to the electrons is neglected.

Compare your film with an undoped one at the same $V_G$. The doped film has the lower surface potential, and its surface density is smaller by the factor $e^{-b}$, where

$$b=\frac{q^2N_at}{2C_{ox}kT}=4a\,\frac{\epsilon/t}{C_{ox}} .$$

The ratio of the charges is $e^{-b}F(a)$. A small $a$ makes the electron profile flat. For the film to be effectively undoped at a given gate voltage, $b$ must be small as well.

As a model gate stack, take an assumed oxide thickness of 2 nm and an assumed relative permittivity of 4. Then $b=$ 0.175, and the surface density is 0.839 of its undoped value. Including $F$, the charge ratio is 0.799. To recover the undoped charge, you raise the gate voltage by

$$\Delta V_G=\frac{kT}{q}\left[b-\ln F(a)\right],$$

which is 5.81 mV here. The oxide contributes 4.52 mV of this, and the uneven profile contributes 1.28 mV. The lower bound on $F$ gives $-\ln F\le2a/3$, so the oxide term is the larger one whenever $(\epsilon/t)/C_{ox}>1/6$.

The slope of the subthreshold curve is not affected. Neither $a$ nor the acceptor term in the gate equation depends on $V_G$, so $Q$ is proportional to $e^{qV_G/kT}$. One decade of charge takes $(kT/q)\ln10=$ 59.5 mV for any $a$ under these premises.

## The electrons' own charge

It remains to bound the electron density that was left out of Poisson's equation. With it, the equation reads

$$\frac{d^2\psi}{dx^2}=\frac{q}{\epsilon}\,(N_a+n).$$

The right side is positive, so the potential rises from the midplane to either surface and $n\le n_s$ throughout. The space charge therefore lies between $qN_a$ and $qN_a(1+\nu)$ in magnitude, with $\nu=n_s/N_a$. Integrating twice, the drop from the surface to any point lies between the earlier parabola and $1+\nu$ times that parabola. At given $n_s$ this means

$$F\big(a(1+\nu)\big)\le\frac{Q}{q\,n_st}\le F(a).$$

For the assumed $n_s$, $\nu=$ 0.0100, and the charge factor of your film lies between 0.95114 and 0.95161. The bound rests on the absence of holes and on the classical electron density, as does the three-plane model from which we started.